# Choosing a Supercell Matrix for the Greatest Defect-Image Distance: a program that tests the result

```python
"""
Result under test: among all supercells with N primitive cells, the one with the
greatest nearest-image distance d is found by listing Hermite normal forms H,
reducing each lattice to an obtuse superbase (four vectors with zero sum and no
positive mutual dot product), and comparing the shortest vectors. Also tested:
d <= (sqrt(2) V)^(1/3), with V the supercell volume.
Symbols: rows of P = primitive vectors (nm); rows of H P = supercell vectors;
G = P P^T = Gram matrix; minima = the three successive minima of a lattice (nm).
Example: beta-Ga2O3 with rough cell parameters.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad, quad
from scipy.special import erfc


def hermite_forms(N):
    forms = []
    for a in range(1, N + 1):
        if N % a:
            continue
        for e in range(1, N // a + 1):
            if (N // a) % e:
                continue
            g = N // (a * e)
            for b in range(e):
                for c in range(g):
                    for f in range(g):
                        forms.append(np.array([[a, b, c], [0, e, f], [0, 0, g]]))
    return forms


def obtuse_superbase(H, G):
    """Return four integer vectors and the record (sum of squares, dot removed)."""
    v = np.vstack([H, -H.sum(axis=0)])
    record = []
    while True:
        dots = v @ G @ v.T
        total = dots.trace()
        np.fill_diagonal(dots, -1.0)
        i, j = divmod(int(dots.argmax()), 4)
        if dots[i, j] <= 1e-10:
            record.append((total, 0.0))
            return v, record
        record.append((total, dots[i, j]))
        old = v[i].copy()
        for k in range(4):
            if k != i and k != j:
                v[k] += old
        v[i] = -old


def cross(u, w):
    return (u[1]*w[2] - u[2]*w[1], u[2]*w[0] - u[0]*w[2], u[0]*w[1] - u[1]*w[0])


def reduce_lattice(H, G):
    """Reduced integer basis and its lengths, chosen from seven candidates."""
    v, _ = obtuse_superbase(H, G)
    seven = np.vstack([v, v[0] + v[1], v[0] + v[2], v[0] + v[3]])
    squares = ((seven @ G) * seven).sum(axis=1)
    order = np.argsort(squares, kind="stable")
    chosen, normal = [], None
    for k in order:
        w = seven[k].tolist()
        if len(chosen) == 0:
            chosen.append(k)
        elif len(chosen) == 1:
            n = cross(seven[chosen[0]].tolist(), w)
            if any(n):
                normal = n
                chosen.append(k)
        elif sum(x * y for x, y in zip(normal, w)) != 0:
            chosen.append(k)
            break
    return seven[chosen], np.sqrt(squares[chosen])


def monoclinic(a, b, c, beta):
    """C-centred monoclinic primitive vectors; a along x, b along y."""
    va, vb = np.array([a, 0, 0]), np.array([0, b, 0])
    vc = np.array([c * np.cos(beta), 0, c * np.sin(beta)])
    return np.array([(va - vb) / 2, (va + vb) / 2, vc])


# ---- Test: Hermite forms against subgroups built without them ----
def subgroups_of_index(N):
    elements = list(itertools.product(range(N), repeat=3))
    code = {x: i for i, x in enumerate(elements)}
    add = [[code[tuple((p + q) % N for p, q in zip(x, y))] for y in elements]
           for x in elements]
    cyclic = {frozenset(code[tuple(k * p % N for p in x)] for k in range(N))
              for x in elements}
    groups = {frozenset([0])}
    for _ in range(3):
        new = set()
        for s in groups:
            for c in cyclic:
                new.add(s if c <= s else frozenset(add[x][y] for x in s for y in c))
        groups |= new
    return {s for s in groups if len(s) == N * N}


sublattice_count = {}
for n_test in (2, 3, 4, 5):
    direct = subgroups_of_index(n_test)
    grid = np.array(list(itertools.product(range(n_test), repeat=3)))
    weights = np.array([n_test**2, n_test, 1])
    listed = hermite_forms(n_test)
    images = {frozenset((((grid @ H) % n_test) @ weights).tolist()) for H in listed}
    assert images == direct and len(listed) == len(direct)
    sublattice_count[n_test] = len(direct)

# ---- Test: packing ceiling, from the vertices of the reduced-form polyhedron ----
pairs = list(itertools.combinations(range(4), 2))
cuts = [{0}, {1}, {2}, {3}, {0, 1}, {0, 2}, {0, 3}]
cut_rows = [[float((i in s) != (j in s)) for i, j in pairs] for s in cuts]
rows = np.vstack([np.eye(6), cut_rows])
rhs = np.array([0.0] * 6 + [1.0] * 7)
subsets = np.array(list(itertools.combinations(range(13), 6)))
regular = np.abs(np.linalg.det(rows[subsets])) > 1e-6
subsets = subsets[regular]
points = np.linalg.solve(rows[subsets], rhs[subsets][:, :, None])[:, :, 0]
points = points[np.all(points @ rows.T >= rhs - 1e-9, axis=1)]
vertex_dets = []
for p in points:
    laplacian = np.zeros((4, 4))
    for value, (i, j) in zip(p, pairs):
        laplacian[i, j] -= value
        laplacian[j, i] -= value
        laplacian[i, i] += value
        laplacian[j, j] += value
    vertex_dets.append(np.linalg.det(laplacian[1:, 1:]))
min_gram_det = min(vertex_dets)
assert abs(min_gram_det - 0.5) < 1e-9

# ---- Example: all supercells of the target size ----
a_nm, b_nm, c_nm, beta_deg = 1.22, 0.30, 0.58, 104.0
atoms_primitive, atoms_target = 10, 120
N = atoms_target // atoms_primitive
assert N * atoms_primitive == atoms_target
P = monoclinic(a_nm, b_nm, c_nm, np.radians(beta_deg))
G = P @ P.T
volume_primitive = abs(np.linalg.det(P))
V = N * volume_primitive
to_conventional = np.array([[1, 1, 0], [-1, 1, 0], [0, 0, 1]])
forms = hermite_forms(N)
assert len(forms) == sublattice_count[3] * sublattice_count[4]
reduced = [reduce_lattice(H, G) for H in forms]
minima = np.array([r[1] for r in reduced])
for basis, _ in reduced:
    assert round(abs(np.linalg.det(basis))) == N


def primitive_vectors_within(radius):
    limits = np.floor(radius * np.sqrt(np.diag(np.linalg.inv(G))) + 1e-9).astype(int)
    axes = [np.arange(-m, m + 1) for m in limits]
    x = np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)
    r = np.sqrt(np.maximum(((x @ G) * x).sum(axis=1), 0))
    keep = (r > 1e-9) & (r <= radius + 1e-9)
    x, r = x[keep], r[keep]
    order = np.argsort(r)
    return x[order], r[order]


def belongs(x, H):
    adjugate = np.rint(np.linalg.det(H) * np.linalg.inv(H)).astype(int)
    return np.all((x @ adjugate) % round(np.linalg.det(H)) == 0, axis=1)


# Minkowski's convex-body radius surely contains a vector of every supercell lattice.
search_radius = 2 * (3 * V / (4 * np.pi)) ** (1 / 3)
all_x, all_r = primitive_vectors_within(search_radius)
brute_d = np.array([all_r[belongs(all_x, H)][0] for H in forms])
max_error_d = np.max(np.abs(brute_d - minima[:, 0]))
assert max_error_d < 1e-9

for index in range(0, len(forms), 13):
    x, r = primitive_vectors_within(minima[index, 2])
    inside = belongs(x, forms[index])
    x, r = x[inside], r[inside]
    second = np.flatnonzero(np.any(np.cross(x[0], x) != 0, axis=1))[0]
    third = np.flatnonzero(x @ np.cross(x[0], x[second]) != 0)[0]
    assert np.allclose([r[0], r[second], r[third]], minima[index], atol=1e-8)


def select(values):
    keep = np.arange(len(values))
    for column in range(3):
        top = values[keep, column].max()
        keep = keep[values[keep, column] > top - 1e-8]
    return keep


winners = select(minima)
best = winners[0]
H_best, (T_best, lengths_best) = forms[best], reduced[best]
d_best = lengths_best[0]
ceiling = (np.sqrt(2) * V) ** (1 / 3)
assert np.all(minima[:, 0] <= ceiling + 1e-9)
ties_d = int(np.sum(minima[:, 0] > d_best - 1e-8))

# Arbitrary integer cells of the same size must not beat the listed optimum.
rng = np.random.default_rng(4)
trial = rng.integers(-3, 4, size=(20000, 3, 3))
trial = trial[np.rint(np.abs(np.linalg.det(trial))).astype(int) == N][:300]
assert len(trial) > 100
assert max(reduce_lattice(T, G)[1][0] for T in trial) <= d_best + 1e-9

# Two-fold axis along b: group fully tied winners into symmetry classes.
twofold = np.array([[0, -1, 0], [-1, 0, 0], [0, 0, -1]])
assert np.allclose(twofold @ G @ twofold.T, G)
classes = []
for k in winners:
    turned = forms[k] @ twofold
    if not any(belongs(turned, forms[m]).all() for m in classes):
        classes.append(k)

_, record = obtuse_superbase(H_best, G)
for (before, dot), (after, _) in zip(record[:-1], record[1:]):
    assert abs(before - after - 2 * dot) < 1e-9

row_lengths = np.array([np.sqrt(np.diag(H @ G @ H.T)).min() for H in forms])
naive = int(row_lengths.argmax())


def best_diagonal(index):
    options = []
    for n in itertools.product(range(1, index // 2 + 1), repeat=3):
        if 2 * n[0] * n[1] * n[2] == index:
            T, lengths = reduce_lattice(np.diag(n) @ to_conventional, G)
            options.append((lengths[0], n, T))
    return max(options, key=lambda item: item[0])


d_diag, n_diag, T_diag = best_diagonal(N)
assert d_diag <= d_best + 1e-9

scan = []
for index in range(4, 21, 2):
    listed = hermite_forms(index)
    top = max(reduce_lattice(H, G)[1][0] for H in listed)
    limit = (np.sqrt(2) * index * volume_primitive) ** (1 / 3)
    assert top <= limit + 1e-9
    scan.append((index * atoms_primitive, len(listed), top,
                 best_diagonal(index)[0], 100 * top / limit))
match = next((str(s[0]) for s in scan if s[3] >= d_best - 1e-9), "none up to 200")

# ---- Strain: does the winner stay near the optimum? ----
strain = 0.01
worst_kept, worst_bound = 1.0, 1.0
for signs in itertools.product((-1, 1), repeat=3):
    s = 1 + strain * np.array(signs)
    P_new = monoclinic(a_nm * s[0], b_nm * s[1], c_nm * s[2], np.radians(beta_deg))
    G_new = P_new @ P_new.T
    new_d = np.array([reduce_lattice(H, G_new)[1][0] for H in forms])
    singular = np.linalg.svd(np.linalg.inv(P) @ P_new, compute_uv=False)
    kept, bound = new_d[best] / new_d.max(), singular[-1] / singular[0]
    assert kept >= bound - 1e-9
    worst_kept, worst_bound = min(worst_kept, kept), min(worst_bound, bound)


# ---- Electrostatic image energy ----
def image_potential(A, splitting=1.0):
    """Potential at a unit charge from its images and a neutralizing background."""
    volume = abs(np.linalg.det(A))
    eta = splitting * np.sqrt(np.pi) / volume ** (1 / 3)
    m = np.array([n for n in itertools.product(range(-7, 8), repeat=3) if any(n)])
    R = np.linalg.norm(m @ A, axis=1)
    K2 = np.sum((m @ (2 * np.pi * np.linalg.inv(A).T)) ** 2, axis=1)
    return (np.sum(erfc(eta * R) / R)
            + 4 * np.pi / volume * np.sum(np.exp(-K2 / (4 * eta**2)) / K2)
            - np.pi / (volume * eta**2) - 2 * eta / np.sqrt(np.pi))


fcc = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
phi_sc, phi_fcc = image_potential(np.eye(3)), image_potential(fcc)
half = 20
m = np.stack(np.meshgrid(*[np.arange(-half, half + 1)] * 3, indexing="ij"), -1)
m = m.reshape(-1, 3)
m = m[np.any(m != 0, axis=1)]
face_weight = 0.5 ** np.sum(np.abs(m) == half, axis=1)
rocksalt = np.sum(face_weight * (1 - 2 * (m.sum(axis=1) % 2)) / np.linalg.norm(m, axis=1))
assert abs(2 * phi_fcc - phi_sc - rocksalt) < 1e-4
phi_fcc_unit = phi_fcc * 2 ** (1 / 3)
assert abs(phi_fcc_unit) > abs(phi_sc)

# Tensor kernel: flux 4 pi through a sphere around the charge, zero elsewhere.
eps_test = np.diag([2.0, 5.0, 11.0])


def kernel(r):
    return 1 / np.sqrt(np.linalg.det(eps_test)
                       * np.sum((r @ np.linalg.inv(eps_test)) * r, axis=-1))


def flux(center):
    z, wz = np.polynomial.legendre.leggauss(50)
    angle = 2 * np.pi * np.arange(100) / 100
    zz, aa = np.meshgrid(z, angle, indexing="ij")
    rho = np.sqrt(1 - zz**2)
    normal = np.stack([rho * np.cos(aa), rho * np.sin(aa), zz], -1)
    h = 1e-4
    grad = np.stack([(kernel(center + normal + h * u) - kernel(center + normal - h * u))
                     / (2 * h) for u in np.eye(3)], -1)
    density = -np.sum((grad @ eps_test) * normal, axis=-1)
    return np.sum(density * wz[:, None]) * 2 * np.pi / 100


assert abs(flux(np.array([0.2, 0.1, -0.2])) - 4 * np.pi) < 1e-4
assert abs(flux(np.array([3.0, 0.5, 0.0]))) < 1e-4

coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
charge = 2
eps_axes = np.array([10.0, 11.0, 12.0])
eps_mean = eps_axes.mean()


def image_energies(T):
    A = T @ P
    assert abs(image_potential(A, 0.85) - image_potential(A, 1.15)) < 1e-6
    isotropic = image_potential(A) / eps_mean
    tensor = image_potential(A / np.sqrt(eps_axes)) / np.sqrt(eps_axes.prod())
    return 0.5 * charge**2 * coulomb * np.array([isotropic, tensor])


E_best, E_diag = image_energies(T_best), image_energies(T_diag)

# ---- Wave-function overlap between neighbouring copies ----
mass, depth = 0.3, 1.0   # electron masses, eV
kappa = np.sqrt(2 * mass * const.m_e * depth * const.e) / const.hbar * 1e-9
numeric_overlap = sum(dblquad(
    lambda r2, r1: kappa / d_best * np.exp(-kappa * (r1 + r2)), lo, hi,
    lambda r1: abs(d_best - r1), lambda r1: d_best + r1)[0]
    for lo, hi in ((0, d_best), (d_best, d_best + 12 / kappa)))
overlap_best, overlap_diag = np.exp(-kappa * d_best), np.exp(-kappa * d_diag)
assert abs(numeric_overlap - overlap_best) < 1e-6
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
donor_radius = bohr_nm * eps_mean / mass
x = d_best / (2 * donor_radius)
outside = np.exp(-2 * x) * (1 + 2 * x + 2 * x**2)
assert abs(outside - quad(lambda t: 4 * t**2 * np.exp(-2 * t), x, np.inf)[0]) < 1e-8

# ---- Output ----
conv = T_best @ np.linalg.inv(to_conventional)
A = T_best @ P
unit = A / np.linalg.norm(A, axis=1)[:, None]
angles = [np.degrees(np.arccos(unit[i] @ unit[j])) for i, j in ((1, 2), (0, 2), (0, 1))]
print(f"Rough cell a, b, c: {a_nm:.2f}, {b_nm:.2f}, {c_nm:.2f} nm; beta {beta_deg:.0f} deg")
print(f"Primitive volume: {volume_primitive:.4f} nm^3; atoms: {atoms_primitive}")
print(f"Target atoms: {atoms_target}; index N: {N}; supercell volume: {V:.4f} nm^3")
print("Subgroup counts for N = 2, 3, 4, 5:", list(sublattice_count.values()))
print(f"Hermite forms at target N: {len(forms)}")
print(f"Polyhedron: smallest Gram determinant at a vertex: {min_gram_det:.6f}")
print("Winning Hermite form:", H_best.tolist())
print(f"Its shortest unreduced row: {row_lengths[best]:.4f} nm")
print(f"Reduction steps: {len(record)-1}")
print(f"Sum of four squares, start and end: {record[0][0]:.4f}, {record[-1][0]:.4f} nm^2")
print("Reduced basis in primitive vectors:", T_best.tolist())
print("Reduced basis in conventional a, b, c:", conv.tolist())
print("Reduced lengths (nm):", " ".join(f"{q:.4f}" for q in lengths_best))
print("Angles 23, 13, 12 (deg):", " ".join(f"{q:.2f}" for q in angles))
print(f"Greatest nearest-image distance: {d_best:.4f} nm = {10*d_best:.3f} angstrom")
print(f"Packing ceiling: {ceiling:.4f} nm; fraction reached: {100*d_best/ceiling:.2f} %")
print(f"Forms tied in d: {ties_d}; tied in all minima: {len(winners)}")
print(f"Symmetry classes among full ties: {len(classes)}")
print(f"Largest deviation from brute-force d: {max_error_d:.1e} nm")
print(f"Best diagonal conventional cell: {n_diag}; d = {d_diag:.4f} nm")
print(f"Gain over diagonal cell: {100*(d_best/d_diag-1):.1f} %")
print("Choice by unreduced rows:", forms[naive].tolist())
print(f"Its shortest row and true d: {row_lengths[naive]:.4f}, {minima[naive,0]:.4f} nm")
print("Scan: atoms, forms, best d (nm), diagonal d (nm), percent of ceiling")
for s in scan:
    print(f"  {s[0]:4d} {s[1]:5d} {s[2]:.4f} {s[3]:.4f} {s[4]:.2f}")
print(f"Atoms at which a diagonal cell matches the target optimum: {match}")
print(f"Axis strain tested: +/-{100*strain:.0f} %")
print(f"Worst fraction of strained optimum kept: {worst_kept:.4f}; bound {worst_bound:.4f}")
print(f"Unit-volume image potential, sc and fcc: {phi_sc:.5f}, {phi_fcc_unit:.5f}")
print(f"Rough dielectric constants x, y, z: {eps_axes.tolist()}; charge +{charge} e")
print(f"Image energy, winner: mean {E_best[0]:.4f} eV; tensor {E_best[1]:.4f} eV")
print(f"Image energy, diagonal: mean {E_diag[0]:.4f} eV; tensor {E_diag[1]:.4f} eV")
print(f"Rough mass: {mass:.1f} m_e; deep-state depth: {depth:.1f} eV")
print(f"Deep-state decay constant: {kappa:.4f} 1/nm")
print(f"Deep-state overlap, winner and diagonal: {overlap_best:.4f}, {overlap_diag:.4f}")
print(f"Shallow-donor radius: {donor_radius:.3f} nm")
print(f"Donor charge beyond half the image distance: {100*outside:.1f} %")
print("finished without a failed check")
```

Running it gives:

```
Rough cell a, b, c: 1.22, 0.30, 0.58 nm; beta 104 deg
Primitive volume: 0.1030 nm^3; atoms: 10
Target atoms: 120; index N: 12; supercell volume: 1.2358 nm^3
Subgroup counts for N = 2, 3, 4, 5: [7, 13, 35, 31]
Hermite forms at target N: 455
Polyhedron: smallest Gram determinant at a vertex: 0.500000
Winning Hermite form: [[1, 0, 2], [0, 3, 3], [0, 0, 4]]
Its shortest unreduced row: 1.1823 nm
Reduction steps: 8
Sum of four squares, start and end: 38.9480, 5.5648 nm^2
Reduced basis in primitive vectors: [[3, -3, -1], [1, 0, 2], [-2, 3, -1]]
Reduced basis in conventional a, b, c: [[0.0, -3.0, -1.0], [0.5, -0.5, 2.0], [0.5, 2.5, -1.0]]
Reduced lengths (nm): 1.0707 1.1823 1.2009
Angles 23, 13, 12 (deg): 110.57 101.35 110.93
Greatest nearest-image distance: 1.0707 nm = 10.707 angstrom
Packing ceiling: 1.2046 nm; fraction reached: 88.89 %
Forms tied in d: 8; tied in all minima: 2
Symmetry classes among full ties: 1
Largest deviation from brute-force d: 0.0e+00 nm
Best diagonal conventional cell: (1, 3, 2); d = 0.9000 nm
Gain over diagonal cell: 19.0 %
Choice by unreduced rows: [[1, 0, 11], [0, 1, 11], [0, 0, 12]]
Its shortest row and true d: 6.2623, 0.3000 nm
Scan: atoms, forms, best d (nm), diagonal d (nm), percent of ceiling
    40    35 0.7482 0.5800 89.59
    60    91 0.8601 0.5800 89.97
    80   155 0.9498 0.6000 90.26
   100   217 1.0487 0.5800 92.52
   120   455 1.0707 0.9000 88.89
   140   399 1.2143 0.5800 95.76
   160   651 1.2143 1.1600 91.59
   180   910 1.2561 0.9000 91.10
   200  1085 1.3596 1.1600 95.20
Atoms at which a diagonal cell matches the target optimum: 160
Axis strain tested: +/-1 %
Worst fraction of strained optimum kept: 1.0000; bound 0.9796
Unit-volume image potential, sc and fcc: -2.83730, -2.88828
Rough dielectric constants x, y, z: [10.0, 11.0, 12.0]; charge +2 e
Image energy, winner: mean -0.7022 eV; tensor -0.7022 eV
Image energy, diagonal: mean -0.6777 eV; tensor -0.6770 eV
Rough mass: 0.3 m_e; deep-state depth: 1.0 eV
Deep-state decay constant: 2.8061 1/nm
Deep-state overlap, winner and diagonal: 0.0496, 0.0800
Shallow-donor radius: 1.940 nm
Donor charge beyond half the image distance: 98.1 %
finished without a failed check
```
